# Strain-Only Sheet Mobility Is Not Generally the Phonon-Limited Mobility: a numerical check

```python
"""
Result under test: the strain-only sheet mobility
    mu_A = e hbar^3 C11 / (m^2 kT E1^2)
contains only longitudinal acoustic (LA) deformation scattering.
Piezoelectric acoustic, polar optical and intervalley phonons lower it.
E1: band-edge shift per strain; C11, C66: sheet stiffnesses; m: mass;
E11: piezoelectric constant; Z: Born charge; R0: sheet screening length.
One R0 serves acoustic and optical fields alike. The ions' response to slow
acoustic fields, which would add about 4 angstrom there, is left out.
Energies are in eV, lengths in angstrom, masses in electron masses.
Scattering rates are multiplied by hbar and therefore are in eV.
Parameters are round values in the rough regime of a planar GaN sheet.
"""
import numpy as np
from scipy import constants as sc

HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e20       # hbar^2/m_e, eV A^2
COUL = sc.e / (4*np.pi*sc.epsilon_0) * 1e10   # e^2/(4 pi eps0), eV A
MOBU = sc.hbar / sc.m_e * 1e4                 # cm^2 eV/(V s)
KB = sc.k / sc.e
AMU = sc.atomic_mass / sc.m_e

TEMP = 300.0
MASS = 0.25
E1 = 6.0
C11, C66 = 9.0, 2.5
E11 = 0.10
Z = 3.0
R0 = 10.0
LATT = 3.2
OMEGA = 0.090
D_IV, W_IV = 3.0, 0.030
GAP = 3.0
SATELLITE = 1.0
M_GA, M_N = 69.72, 14.007

KT = KB*TEMP
CELL = np.sqrt(3)/2*LATT**2
RHO = (M_GA + M_N)*AMU/CELL
REDUCED = M_GA*M_N/(M_GA + M_N)*AMU
BAND = HB2/(2*MASS)                          # E = BAND*k^2
DOSF = MASS/HB2
PIEZO0 = 2*np.pi*COUL*E11
BOTH = 0.5*(1/C11 + 1/C66)                   # direction-averaged compliance
NODE, WEIGHT = np.polynomial.legendre.leggauss(64)
THETA = np.pi*(NODE + 1)/2
WEIGHT = WEIGHT/2


def bose(energy, kt):
    return 1/np.expm1(energy/kt)


def polar_strength(omega):
    """Area times squared polar coupling at q=0, without occupation."""
    return CELL*(2*np.pi*COUL*Z/CELL)**2*HB2/(2*REDUCED*omega)


def polar_kernel(e_start, e_end, omega):
    """Angular means of the polar rate and of rate times cos(theta)."""
    k1 = np.sqrt(np.atleast_1d(e_start)/BAND)[:, None]
    k2 = np.sqrt(np.atleast_1d(e_end)/BAND)[:, None]
    q = np.sqrt(k1**2 + k2**2 - 2*k1*k2*np.cos(THETA))
    rate = DOSF*polar_strength(omega)/(1 + R0*q)**2
    return rate @ WEIGHT, (rate*np.cos(THETA)) @ WEIGHT


def intervalley_rate(energy, kt):
    n = bose(W_IV, kt)
    scale = DOSF*D_IV**2*(HB2/RHO)/(2*W_IV)
    return scale*(n + (n + 1)*(energy > W_IV))


def mobility(temp=TEMP, deformation=True, piezo=BOTH, polar=True,
             intervalley=False, density=0.0, omega=OMEGA):
    """Linearized Boltzmann mobility; density in cm^-2 screens acoustics.

    The screening is the mean-field q->0 (Debye) form, used at all q.
    It needs a Debye length well above the carrier spacing, which does
    not hold at 1e10 cm^-2 or above.
    """
    kt = KB*temp
    per = 60
    energy = (np.arange(13*per) + 0.5)*omega/per
    k = np.sqrt(energy/BAND)
    q = 2*k[:, None]*np.sin(THETA/2)
    sheet = 1 + R0*q
    q_screen = 2*np.pi*COUL*density*1e-16/kt
    screen = 1/(1 + q_screen/(q*sheet))
    square = (E1**2/C11*deformation + (PIEZO0/sheet)**2*piezo)*screen**2
    rate = DOSF*kt*(square*(1 - np.cos(THETA))) @ WEIGHT
    if intervalley:
        rate = rate + intervalley_rate(energy, kt)
    collision = np.diag(rate)
    if polar:
        n = bose(omega, kt)
        i = np.arange(len(energy))
        out, back = polar_kernel(energy, energy + omega, omega)
        collision[i, i] += n*out
        collision[i[:-per], i[per:]] -= n*back[:-per]
        out, back = polar_kernel(energy[per:], energy[:-per], omega)
        collision[i[per:], i[per:]] += (n + 1)*out
        collision[i[per:], i[:-per]] -= (n + 1)*back
    path = np.linalg.solve(collision, k)
    boltz = np.exp(-energy/kt)
    return MOBU/MASS*np.sum(boltz*k*path)/np.sum(boltz*k*k)


def strain_only(temp=TEMP):
    return MOBU*HB2*C11/(MASS**2*KB*temp*E1**2)


# LA scattering with finite phonon energies and Bose occupations.
def inelastic_la_mobility():
    hc = np.sqrt(HB2*C11/RHO)
    de = KT/40
    energy = (np.arange(600) + 0.5)*de
    k = np.sqrt(energy/BAND)[:, None]
    alpha = (np.arange(1500) + 0.5)*np.pi/1500
    shift = MASS*hc/(HB2*k)
    rate = np.zeros(len(energy))
    for sign, extra in ((1, 0), (-1, 1)):
        q = 2*k*(np.cos(alpha) + sign*shift)
        allowed = q > 0
        qs = np.where(allowed, q, 1.0)
        square = E1**2*qs*(HB2/RHO)/(2*hc)*(bose(hc*qs, KT) + extra)
        term = np.where(allowed, square*qs/k*np.cos(alpha), 0)
        rate += 2*DOSF/np.pi*term.sum(axis=1)*np.pi/1500
    w = energy*np.exp(-energy/KT)
    return MOBU/MASS*np.sum(w/rate)/np.sum(w)


mu_strain = strain_only()
mu_inelastic = inelastic_la_mobility()
assert abs(mu_inelastic/mu_strain - 1) < 0.03

# Symmetry-allowed couplings from averaging random tensors over the group.
rng = np.random.default_rng(7)
ops = []
for turn in range(3):
    c, s = np.cos(2*np.pi*turn/3), np.sin(2*np.pi*turn/3)
    for mirror in (1, -1):
        ops.append(np.array([[c, -s], [s, c]]) @ np.diag([1, mirror]))
raw3 = rng.normal(size=(2, 2, 2))
raw3 = raw3 + raw3.transpose(0, 2, 1)
raw2 = rng.normal(size=(2, 2))
raw2 = raw2 + raw2.T
piezo_tensor = sum(np.einsum('ai,bj,ck,ijk->abc', o, o, o, raw3) for o in ops)
piezo_tensor *= E11/piezo_tensor[0, 0, 0]
edge_tensor = sum(o @ raw2 @ o.T for o in ops)/len(ops)
for phi in (0.2, 0.9, 2.3):
    qhat = np.array([np.cos(phi), np.sin(phi)])
    that = np.array([-np.sin(phi), np.cos(phi)])
    la = np.einsum('i,ijk,j,k', qhat, piezo_tensor, qhat, qhat)
    ta = np.einsum('i,ijk,j,k', qhat, piezo_tensor, qhat, that)
    assert abs(la - E11*np.cos(3*phi)) < 1e-12
    assert abs(ta + E11*np.sin(3*phi)) < 1e-12
    assert abs(that @ edge_tensor @ qhat) < 1e-12
    low_symmetry = (raw2[1, 1] - raw2[0, 0])*np.sin(2*phi)/2
    low_symmetry += raw2[0, 1]*np.cos(2*phi)
    assert abs(that @ raw2 @ qhat - low_symmetry) < 1e-12

# The LA strain shift and its piezoelectric potential are out of phase.
npt, q_wave = 256, 0.08
x = np.arange(npt)*2*np.pi/q_wave/npt
wave = np.fft.fftfreq(npt, d=x[1])*2*np.pi
strain = np.fft.ifft(1j*wave*np.fft.fft(np.cos(q_wave*x))).real
charge_q = -1j*wave*E11*np.fft.fft(strain)
inv_wave = np.zeros(npt)
inv_wave[1:] = 1/np.abs(wave[1:])
potential = np.fft.ifft(2*np.pi*COUL*charge_q*inv_wave).real
assert abs(np.mean(strain*potential)) < 1e-10
assert abs(np.max(np.abs(potential))/(PIEZO0*q_wave) - 1) < 1e-8


# Poisson equation for a thin layer polarizable in its plane.
def layer_potential(q):
    thick, h, cells = 0.2, 0.005, 400
    z = (np.arange(cells) + 0.5)*h
    inside = z < thick/2
    eps = 1 + inside*2*R0/thick
    mat = np.diag(-2/h**2 - eps*q*q)
    mat += np.diag(np.ones(cells-1)/h**2, 1)
    mat += np.diag(np.ones(cells-1)/h**2, -1)
    mat[0, 0] += 1/h**2
    mat[-1, -1] += 1/h**2 - q/h
    return np.linalg.solve(mat, -4*np.pi*inside/thick)[0]


for q_wave in (0.03, 0.08):
    sheet_formula = 2*np.pi/(q_wave*(1 + R0*q_wave))
    assert abs(layer_potential(q_wave)/sheet_formula - 1) < 0.015


# Explicit sum over in-plane Born dipoles, seen just above the sheet.
def dipole_potential(q, x0, height=4.0, window=500.0):
    n = np.arange(-545, 546)
    n1, n2 = np.meshgrid(n, n)
    px, py = LATT*(n1 + n2/2), LATT*np.sqrt(3)/2*n2
    dipole = np.cos(q*px)*np.exp(-(px**2 + py**2)/window**2)
    dist = np.sqrt((x0 - px)**2 + py**2 + height**2)
    return np.sum(dipole*(x0 - px)/dist**3)*np.exp(q*height)


optical_limit = 2*np.pi/CELL
lattice_ratios = [dipole_potential(q, np.pi/(2*q))/optical_limit
                  for q in (0.05, 0.10)]
assert max(abs(r - 1) for r in lattice_ratios) < 0.03
uniform_ratio = dipole_potential(0.0, 1.0)/optical_limit
assert abs(uniform_ratio) < 0.01


# Golden-rule rates by a sum over a grid of final wavevectors.
def final_state_sum(e_start, e_end, coupling):
    dk, width = 0.0005, 0.003
    axis = (np.arange(-320, 320) + 0.5)*dk
    kx, ky = np.meshgrid(axis, axis)
    energy = BAND*(kx**2 + ky**2)
    delta = np.exp(-((energy - e_end)/width)**2/2)/(width*np.sqrt(2*np.pi))
    q = np.hypot(kx - np.sqrt(e_start/BAND), ky)
    return np.sum(coupling(q)*delta)*dk**2/(2*np.pi)


e_test = 0.15
for e_final in (e_test - OMEGA, e_test + OMEGA):
    direct = final_state_sum(
        e_test, e_final, lambda q: polar_strength(OMEGA)/(1 + R0*q)**2)
    assert abs(direct/polar_kernel(e_test, e_final, OMEGA)[0][0] - 1) < 0.01
n_iv = bose(W_IV, KT)
iv_square = D_IV**2*HB2/RHO/(2*W_IV)
direct = (final_state_sum(e_test, e_test + W_IV, lambda q: n_iv*iv_square)
          + final_state_sum(e_test, e_test - W_IV,
                            lambda q: (n_iv + 1)*iv_square))
assert abs(direct/intervalley_rate(e_test, KT) - 1) < 0.01

# Channel mobilities and the full solution.
mu_piezo = mobility(deformation=False, polar=False)
mu_piezo_ta = mobility(deformation=False, polar=False, piezo=0.5/C66)
mu_piezo_la = mobility(deformation=False, polar=False, piezo=0.5/C11)
mu_polar = mobility(deformation=False, piezo=0)
mu_acoustic = mobility(polar=False)
mu_total = mobility()
mu_sum = 1/(1/mu_strain + 1/mu_piezo + 1/mu_polar)
mu_valley = mobility(intervalley=True)
mu_iv_only = mobility(deformation=False, piezo=0, polar=False,
                      intervalley=True)
assert mu_total < mu_acoustic < mu_strain
assert mu_total <= mu_sum*(1 + 1e-9)
assert mu_valley < mu_total


# Equilibrium Monte Carlo: integral of the velocity autocorrelation.
def monte_carlo(particles=150000):
    gen = np.random.default_rng(2024)
    energy = gen.exponential(KT, particles)
    k = np.sqrt(energy/BAND)*np.exp(2j*np.pi*gen.random(particles))
    start = k.copy()
    n = bose(OMEGA, KT)
    cap_el = KT*(E1**2/C11 + PIEZO0**2/C66)
    cap_ab = n*polar_strength(OMEGA)
    cap_em = (n + 1)*polar_strength(OMEGA)
    cap = cap_el + cap_ab + cap_em
    steps = int(7*DOSF*cap*MASS*mu_total/MOBU)
    total = 0.0
    for _ in range(steps):
        total += np.mean((start.conj()*k).real)
        pick = gen.random(particles)*cap
        change = np.where(pick < cap_el, 0.0,
                          np.where(pick < cap_el + cap_ab, OMEGA, -OMEGA))
        idx = np.nonzero(energy + change > 0)[0]
        e_new = energy[idx] + change[idx]
        k_new = np.sqrt(e_new/BAND)*np.exp(2j*np.pi*gen.random(len(idx)))
        q = k_new - k[idx]
        sheet = 1 + R0*np.abs(q)
        c6 = np.cos(6*np.angle(q))
        compliance = (1 + c6)/(2*C11) + (1 - c6)/(2*C66)
        elastic = KT*(E1**2/C11 + (PIEZO0/sheet)**2*compliance)/cap_el
        chance = np.where(change[idx] == 0, elastic, 1/sheet**2)
        yes = gen.random(len(idx)) < chance
        energy[idx[yes]] = e_new[yes]
        k[idx[yes]] = k_new[yes]
    return MOBU/MASS*total/np.mean(np.abs(start)**2)/(DOSF*cap)


mu_mc = monte_carlo()
# Sampling noise is below about one percent; angular mixing is also small.
assert abs(mu_mc/mu_total - 1) < 0.03


def slope(function):
    return np.log(function(303.0)/function(297.0))/np.log(303.0/297.0)


slope_total = slope(lambda t: mobility(temp=t))
slope_acoustic = slope(lambda t: mobility(temp=t, polar=False))

# Sizes of neglected effects.
k_threshold = np.sqrt(OMEGA/BAND)
w_disp = np.sqrt(OMEGA**2 + HB2/REDUCED*2*np.pi*COUL*Z**2*k_threshold
                 / (CELL*(1 + R0*k_threshold)))
mu_disp = mobility(omega=w_disp)
mu_n10, mu_n11 = mobility(density=1e10), mobility(density=1e11)
degeneracy = 1e11*1e-16/(MASS/(np.pi*HB2)*KT)
mass_rise = 2*(1 - MASS)**2/GAP*2*KT
broadening = MOBU/(MASS*mu_total)
free_path = 2*BAND*np.sqrt(KT/BAND)/broadening
heating_field = KT/free_path*1e2              # V/A to MV/cm


def polaron_energy(k):
    node, weight = np.polynomial.legendre.leggauss(400)
    q = 1.5*(node + 1)[:, None]
    gap = OMEGA + BAND*q**2 - 2*BAND*k*q*np.cos(THETA)
    term = polar_strength(OMEGA)/(1 + R0*q)**2*q/gap
    return -np.sum(1.5*weight*(term @ WEIGHT))/(2*np.pi)


k_small = 0.005
polaron = -(polaron_energy(k_small) - polaron_energy(0))/(BAND*k_small**2)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs: round values, rough regime of a GaN sheet")
show("temperature", TEMP, "K")
show("effective mass", MASS, "electron masses")
show("band-edge shift per strain E1", E1, "eV")
show("stiffness C11", C11, "eV/A^2")
show("shear stiffness C66", C66, "eV/A^2")
show("piezoelectric constant e11", E11, "e/A")
show("Born charge", Z, "e")
show("sheet screening length", R0, "A")
show("lattice constant", LATT, "A")
show("optical phonon energy", OMEGA, "eV")
print("Intermediate values")
show("thermal energy", KT, "eV")
show("optical phonon occupation", bose(OMEGA, KT))
show("LA deformation rate times hbar", MOBU/(MASS*mu_strain), "eV")
show("piezo coupling at q=0", PIEZO0, "eV")
show("polar coupling at q=0", np.sqrt(polar_strength(OMEGA)/CELL), "eV")
show("uniform/finite-q dipole potential", uniform_ratio, digits=2)
print("Mobilities at 300 K")
show("strain-only formula", mu_strain, "cm2/Vs")
show("same, finite LA phonon energy", mu_inelastic, "cm2/Vs")
show("piezo LA alone", mu_piezo_la, "cm2/Vs")
show("piezo TA alone", mu_piezo_ta, "cm2/Vs")
show("piezo LA+TA alone", mu_piezo, "cm2/Vs")
show("polar optical alone", mu_polar, "cm2/Vs")
show("all acoustic channels", mu_acoustic, "cm2/Vs")
show("all channels, Boltzmann", mu_total, "cm2/Vs")
show("all channels, Monte Carlo", mu_mc, "cm2/Vs")
show("inverse-mobility sum", mu_sum, "cm2/Vs")
show("strain-only / all channels", mu_strain/mu_total)
show("T exponent, all acoustic", slope_acoustic, digits=3)
show("T exponent, all channels", slope_total, digits=3)
for t in (100.0, 200.0, 400.0):
    print(f"{t:.0f} K: strain-only {strain_only(t):.0f}, "
          f"all {mobility(temp=t):.0f} cm2/Vs")
print("What-if: partner valley at equal energy")
show("intervalley coupling", D_IV, "eV/A")
show("intervalley phonon energy", W_IV, "eV")
show("intervalley alone", mu_iv_only, "cm2/Vs")
show("all channels plus intervalley", mu_valley, "cm2/Vs")
show("thermal factor, valley 1 eV higher", np.exp(-SATELLITE/KT), digits=2)
print("Sizes of neglected effects")
show("all channels, Debye screening beyond its range, 1e10 cm^-2", mu_n10, "cm2/Vs")
show("all channels, Debye screening beyond its range, 1e11 cm^-2", mu_n11, "cm2/Vs")
show("density/(state density*kT), 1e11 cm^-2", degeneracy, digits=2)
show("dispersed optical energy", w_disp, "eV")
show("all channels at that energy", mu_disp, "cm2/Vs")
show("assumed rough gap", GAP, "eV")
show("nonparabolic mass rise at 2kT", 100*mass_rise, "%", 2)
show("lowest-order polaron mass rise", 100*polaron, "%", 2)
show("hbar/(mean transport time*kT)", broadening/KT, digits=2)
show("carrier-heating field scale", heating_field, "MV/cm", 2)
print("all tests passed")
```

Printed output:

```
Inputs: round values, rough regime of a GaN sheet
temperature: 300 K
effective mass: 0.25 electron masses
band-edge shift per strain E1: 6 eV
stiffness C11: 9 eV/A^2
shear stiffness C66: 2.5 eV/A^2
piezoelectric constant e11: 0.1 e/A
Born charge: 3 e
sheet screening length: 10 A
lattice constant: 3.2 A
optical phonon energy: 0.09 eV
Intermediate values
thermal energy: 0.02585 eV
optical phonon occupation: 0.03174
LA deformation rate times hbar: 0.003393 eV
piezo coupling at q=0: 9.048 eV
polar coupling at q=0: 1.366 eV
uniform/finite-q dipole potential: 0.0021
Mobilities at 300 K
strain-only formula: 1365 cm2/Vs
same, finite LA phonon energy: 1372 cm2/Vs
piezo LA alone: 4417 cm2/Vs
piezo TA alone: 1227 cm2/Vs
piezo LA+TA alone: 960.2 cm2/Vs
polar optical alone: 921.4 cm2/Vs
all acoustic channels: 549 cm2/Vs
all channels, Boltzmann: 310.4 cm2/Vs
all channels, Monte Carlo: 311.2 cm2/Vs
inverse-mobility sum: 349.7 cm2/Vs
strain-only / all channels: 4.398
T exponent, all acoustic: -0.738
T exponent, all channels: -2.03
100 K: strain-only 4095, all 1251 cm2/Vs
200 K: strain-only 2047, all 631 cm2/Vs
400 K: strain-only 1024, all 169 cm2/Vs
What-if: partner valley at equal energy
intervalley coupling: 3 eV/A
intervalley phonon energy: 0.03 eV
intervalley alone: 2257 cm2/Vs
all channels plus intervalley: 251 cm2/Vs
thermal factor, valley 1 eV higher: 1.6e-17
Sizes of neglected effects
all channels, Debye screening beyond its range, 1e10 cm^-2: 323.1 cm2/Vs
all channels, Debye screening beyond its range, 1e11 cm^-2: 418.5 cm2/Vs
density/(state density*kT), 1e11 cm^-2: 0.037
dispersed optical energy: 0.09762 eV
all channels at that energy: 361.1 cm2/Vs
assumed rough gap: 3 eV
nonparabolic mass rise at 2kT: 1.9 %
lowest-order polaron mass rise: 22 %
hbar/(mean transport time*kT): 0.58
carrier-heating field scale: 0.031 MV/cm
all tests passed
```
